# Partition noise from a temperature difference at zero average current

## Problem

Two large electron reservoirs are joined by a short phase-coherent conductor. One is hot, at temperature $T_h$, the other cold, at $T_c$. Their chemical potentials are equal and define $E=0$. The electrons do not interact, spin is degenerate, and the transmission probabilities $\tau_n$ of the channels do not depend on energy over the thermally active range. Let

$$G=\frac{2e^2}{h}\sum_n\tau_n,\qquad F=\frac{\sum_n\tau_n(1-\tau_n)}{\sum_n\tau_n},$$

and let $S$ be the one-sided zero-frequency noise of the current, $S=2\int dt\,\langle\delta I(t)\,\delta I(0)\rangle$.

1. Derive $S$ as a sum of terms that involve one reservoir each and an inter-reservoir term that involves both. Show that the mean current vanishes.
2. At zero temperature and bias $V$, the inter-reservoir term is proportional to $e|V|$. What takes the place of $e|V|$ when there is no bias and $T_c\to0$? Does the same replacement give the whole noise?
3. How is the cold limit approached, and what happens for a small temperature difference?
4. Evaluate the noise for a gold atomic contact with transmissions 0.70 and 0.20, $T_h=20$ K and $T_c=2$ K, and estimate what the model neglects.

## Solution

### 1. Noise of a conductor between two reservoirs

**One set of wave packets.** Take one spin and one narrow energy window. Let $a_i$ annihilate an electron in incoming packet $i$, and let $b=sa$ be the outgoing operators. With the hot lead listed first,

$$s=\begin{pmatrix} r&t'\\ t&r'\end{pmatrix}.$$

The number of electrons that leave the hot side is the number coming in from it minus the number going back. If $P$ projects on the hot lead,

$$Q=a^\dagger A a,\qquad A=P-s^\dagger Ps=\begin{pmatrix} t^\dagger t&-r^\dagger t'\\ -t'^\dagger r&-t'^\dagger t'\end{pmatrix}.$$

The upper left block used $1-r^\dagger r=t^\dagger t$, which is unitarity of $s$.

The reservoirs are independent, so $\langle a_i^\dagger a_j\rangle=\delta_{ij}f_i$, where $f_i$ is $f_h$ or $f_c$. The $\tau_n$ are the eigenvalues of $t^\dagger t$. Unitarity also gives $t't'^\dagger=1-rr^\dagger$, and $rr^\dagger$ has the same eigenvalues as $r^\dagger r$, namely $1-\tau_n$. Hence $t'^\dagger t'$ has the eigenvalues $\tau_n$ too (apart from zeros, if the leads have different numbers of channels), and

$$\langle Q\rangle=\sum_n\tau_n(f_h-f_c).$$

For the variance, Wick's theorem leaves one connected pairing:

$$\langle a_i^\dagger a_j a_k^\dagger a_l\rangle-\langle a_i^\dagger a_j\rangle\langle a_k^\dagger a_l\rangle=\langle a_i^\dagger a_l\rangle\langle a_ja_k^\dagger\rangle=\delta_{il}\delta_{jk}f_i(1-f_j).$$

Since $A$ is Hermitian, $\mathrm{var}\,Q=\sum_{ij}|A_{ij}|^2f_i(1-f_j)$. The diagonal blocks each contribute $\mathrm{Tr}(t^\dagger t)^2=\sum_n\tau_n^2$. Each off-diagonal block contributes

$$\mathrm{Tr}(r^\dagger t't'^\dagger r)=\mathrm{Tr}[rr^\dagger(1-rr^\dagger)]=\sum_n\tau_n(1-\tau_n).$$

Therefore

$$\mathrm{var}\,Q=\sum_n\Big\{\tau_n^2[f_h(1-f_h)+f_c(1-f_c)]+\tau_n(1-\tau_n)[f_h(1-f_c)+f_c(1-f_h)]\Big\}.$$

**From packets to noise.** Packets of energy width $dE$ follow one another at intervals $h/dE$. In a long time $t_0$ each channel and spin thus receives $t_0\,dE/h$ independent packets. The variance of the transferred charge grows as $t_0\int dt\,\langle\delta I(t)\delta I(0)\rangle=t_0S/2$. With a factor 2 for spin,

$$S=2e^2\cdot2\int\frac{dE}{h}\,\mathrm{var}\,Q=\frac{4e^2}{h}\int dE\,\mathrm{var}\,Q .$$

**The mean current.** It is proportional to $\sum_n\tau_n\int(f_h-f_c)\,dE$. At any temperature $1-f(E)=f(-E)$, so $f-\tfrac12$ is odd in $E$. The difference $f_h-f_c$ is then odd as well, and its integral is zero. Extra electrons from the hot side above $E=0$ are balanced by missing electrons below. Constant $\tau_n$ give the two halves equal weight. If $\sum_n\tau_n$ differed between $E$ and $-E$, the cancellation would in general fail.

**The one-reservoir terms.** With $f=1/(e^{E/kT}+1)$, differentiation gives $f(1-f)=-kT\,\partial f/\partial E$. The integral over all energies is $kT\,[f(-\infty)-f(\infty)]=kT$. Thus

$$S=\frac{4e^2}{h}\sum_n\Big\{\tau_n^2\,k(T_h+T_c)+\tau_n(1-\tau_n)\,J\Big\},$$

$$J=\int dE\,[f_h(1-f_c)+f_c(1-f_h)].$$

Because $\sum\tau_n^2=\sum\tau_n-\sum\tau_n(1-\tau_n)=(1-F)\sum\tau_n$, this is also

$$S=2G\,[(1-F)\,k(T_h+T_c)+F\,J].\tag{1}$$

At equal temperatures $J=2\int f(1-f)\,dE=2kT$, and (1) gives the equilibrium value $4kTG$ for every $F$.

### 2. Bias against temperature difference

**Bias at zero temperature.** Both Fermi functions are steps, displaced by $e|V|$. Each $f(1-f)$ vanishes. One inter-reservoir product equals 1 in the window between the chemical potentials and the other is zero, so $J=e|V|$ and $S=2GF\,e|V|$.

**No bias, cold reservoir at zero temperature.** Now $f_c=1$ for $E<0$ and $f_c=0$ for $E>0$. The integrand of $J$ is $f_h(E)$ above zero and $1-f_h(E)=f_h(-E)$ below. The two halves are equal:

$$J=2\int_0^\infty\frac{dE}{e^{E/kT_h}+1}=2kT_h\int_0^\infty\frac{e^{-x}}{1+e^{-x}}dx=2kT_h\big[-\ln(1+e^{-x})\big]_0^\infty=2\ln2\;kT_h .$$

In the inter-reservoir term, $e|V|$ is therefore replaced by $2\ln2\,kT_h\approx1.386\,kT_h$. One $\ln2\,kT_h$ comes from electrons sent out above the cold Fermi level, the other from holes below it. Their mean currents cancel, while their variances add.

**The whole noise.** The replacement does not cover it. The hot reservoir's own term remains, and (1) becomes

$$S\to2GkT_h\,[(1-F)+2\ln2\,F]=2GkT_h\,[1+(2\ln2-1)F].\tag{2}$$

The part $2G(1-F)kT_h$ has no counterpart in zero-temperature shot noise. It disappears in the tunnel limit, where all $\tau_n\to0$ and $F\to1$; there the replacement holds for all of $S$. In the opposite case of fully open channels, $F=0$, the inter-reservoir term is absent and $S\to2GkT_h$.

**Another way to split the noise.** Multiplying out both sides confirms that

$$f_h(1-f_c)+f_c(1-f_h)=f_h(1-f_h)+f_c(1-f_c)+(f_h-f_c)^2 .$$

Inserted in the variance, this changes the weight of the one-reservoir terms from $\tau_n^2$ to $\tau_n^2+\tau_n(1-\tau_n)=\tau_n$. The noise is then a thermal part $2Gk(T_h+T_c)$ plus an excess $2GF\int(f_h-f_c)^2dE$. In the cold limit the integral in this excess is $J-kT_h=(2\ln2-1)kT_h\approx0.386\,kT_h$. The factor $2\ln2$ thus belongs to the inter-reservoir products, and $2\ln2-1$ to the squared difference. The total is the same.

### 3. Finite cold temperature and small differences

**Approach to the cold limit.** Write $f=\tfrac12(1-u)$ with $u=\tanh(E/2kT)$. Then $f_h(1-f_c)+f_c(1-f_h)=\tfrac12(1-u_hu_c)$, which is even in $E$, so

$$J=\int_0^\infty(1-u_hu_c)\,dE=\int_0^\infty(1-u_h)\,dE+\int_0^\infty u_h(1-u_c)\,dE .$$

Since $1-u=2f$, the first integral is $2\ln2\,kT_h$. In the second, put $x=E/kT_c$ and $\rho=T_c/T_h$. The factor $1-u_c=2/(e^x+1)$ confines $x$ to a few units, so for small $\rho$ one may expand $u_h=\tanh(\rho x/2)=\rho x/2-\rho^3x^3/24+\dots$:

$$\int_0^\infty u_h(1-u_c)\,dE=kT_c\int_0^\infty\frac{\rho x-\rho^3x^3/12+\dots}{e^x+1}\,dx .$$

Expanding $1/(e^x+1)=\sum_{m\ge1}(-1)^{m-1}e^{-mx}$ and integrating term by term gives $\int_0^\infty x\,dx/(e^x+1)=\pi^2/12$ and $\int_0^\infty x^3dx/(e^x+1)=7\pi^4/120$. With $kT_c=\rho\,kT_h$,

$$\frac{J}{kT_h}=2\ln2+\frac{\pi^2}{12}\rho^2-\frac{7\pi^4}{1440}\rho^4+\dots$$

At $\rho=0.1$ this is $1.38629+0.00822-0.00005$, in agreement with the value 1.39447 from direct quadrature. At fixed $T_h$ the inter-reservoir term approaches its limit quadratically in $T_c$, but the one-reservoir term $k(T_h+T_c)$ does so linearly.

At $\rho=\tfrac12$ quadrature gives 1.57080, which is $\pi/2$. To see why, set $u=\tanh(E/2kT_h)$. Then $u_c=2u/(1+u^2)$ and $dE=2kT_h\,du/(1-u^2)$, so

$$\frac{J}{kT_h}=\int_0^1\frac{1-u^2}{1+u^2}\,\frac{2\,du}{1-u^2}=2\arctan1=\frac\pi2 .$$

**Small difference.** Let $T$ be the mean temperature, $\Delta T=T_h-T_c\ll T$, $x=E/kT$ and $g=f(1-f)$. To first order $f_h-f_c=\Delta T\,\partial f/\partial T=(\Delta T/T)\,xg$, so

$$\int(f_h-f_c)^2dE=\frac{k(\Delta T)^2}{T}\int_{-\infty}^{\infty}x^2g^2dx .$$

With $df/dx=-g$, one finds $g'=-g(1-2f)$ and $g''=g(1-2f)^2-2g^2$. As $(1-2f)^2=1-4g$, this is $g''=g-6g^2$, or $g^2=(g-g'')/6$. Integration by parts gives $\int x^2g\,dx=4\int_0^\infty xf\,dx=\pi^2/3$ and $\int x^2g''dx=2\int g\,dx=2$. The integral is $(\pi^2/3-2)/6=(\pi^2-6)/18\approx0.215$, and

$$S\approx4GkT\left[1+F\,\frac{\pi^2-6}{36}\left(\frac{\Delta T}{T}\right)^2\right].$$

At fixed mean temperature the effect is of second order in $\Delta T$, since exchanging the two temperatures cannot change $S$.

**A test in real time.** The two terms can be found without a scattering formula. Join two tight-binding chains of 300 sites, with the half-bandwidth as energy unit and $\hbar=1$. The hopping is $-\tfrac12$ inside the chains, and the two end sites are coupled by the block

$$-\tfrac12M,\qquad M=\begin{pmatrix}\sqrt{1-\tau}&\sqrt\tau\\ \sqrt\tau&-\sqrt{1-\tau}\end{pmatrix},\qquad M^2=1 .$$

At distance $n=1,2,\dots$ from the junction the amplitudes are $z^{-n}\alpha+z^n\beta$ with $z=e^{iq}$ and wave number $q$, where $\alpha$ and $\beta$ collect the incoming and outgoing amplitudes. The equations at the end sites require $\alpha+\beta=M(z^{-1}\alpha+z\beta)$. Hence $(1-zM)\beta=z^{-1}M(1-zM)\alpha$, so $\beta=z^{-1}M\alpha$, and the transmission is $\tau$ at every band energy.

The separate chains start at $kT_h=0.1$ and $kT_c=0.01$. Between times 200 and 400, before reflections from the far ends return, the variance of the transferred number grows at the rate 0.006236 for $\tau=0.3$ and 0.013238 for $\tau=0.7$. The mean does not grow, to rounding accuracy. For one spin the rate should be $[\tau^2k(T_h+T_c)+\tau(1-\tau)J]/2\pi$. Solving the two equations gives $1.0999\,kT_h$ for the one-reservoir term and $J=1.3944\,kT_h$; the formulas give 1.1000 and 1.3945.

### 4. A gold atomic contact

**Noise.** The two channels give

$$G=\frac{2e^2}{h}(0.70+0.20)=69.73\ \mu\mathrm S,\qquad F=\frac{0.21+0.16}{0.90}=0.411 .$$

At 20 K, $kT_h=1.7235$ meV. With $\rho=0.1$,

$$J=1.39447\times1.7235\ \mathrm{meV}=2.403\ \mathrm{meV}.$$

The cold limit is 2.389 meV, so a zero-temperature bias of 2.389 mV would give the same inter-reservoir term as $T_c\to0$.

The thermal part is $2Gk(T_h+T_c)=4.236\times10^{-26}\ \mathrm{A^2/Hz}$. In units of $10^{-26}\ \mathrm{A^2/Hz}$, (1) gives:

- one-reservoir terms: $(1-0.4111)\times4.236=2.495$;
- inter-reservoir term: $2GFJ=0.4111\times(1.39447/1.1)\times4.236=2.208$;
- total: $S=4.702$, an excess of 0.466, or 11%, over the thermal part.

With $T_h$ held at 20 K and $T_c\to0$, (2) gives 4.463. The total at 2 K is 5% above this limit, although $J$ is only 0.6% above its own: most of the difference is the linear one-reservoir term. Shot noise at 2.389 mV and zero temperature would be 2.195, which is 49% of the cold-limit total. Replacing $e|V|$ in the full shot-noise formula would thus miss about half of the noise of this contact.

**The real case.** A one-atom gold contact typically has a conductance near $2e^2/h$, carried mostly by one nearly open channel. The chosen transmissions are more evenly divided, so $F$ is larger than typical. If one nearly open channel carries most of the current, $J$ is the same but the inter-reservoir term is smaller. The following sizes rest on rough inputs.

- *Energy-dependent transmission.* Let both $\tau_n$ vary as $1+\gamma E$ with $\gamma=5$ per eV. As $\int E(f_h-f_c)\,dE=\pi^2k^2(T_h^2-T_c^2)/6$, zero current then needs, to first order in $\gamma$, a thermovoltage of size $\gamma\pi^2k^2(T_h^2-T_c^2)/6e$, about 24 µV. At open circuit the noise changes by $-0.009\%$ if the cold chemical potential stays at $E=0$. The change is of second order in $\gamma$, and its value and sign depend on this choice, but its size stays below 0.01% if the hot one is held there instead.
- *Lead heating.* The same integral gives an electronic heat flow $\pi^2k^2G(T_h^2-T_c^2)/6e^2=337$ pW. If the leads obey the Wiedemann–Franz law, $T^2$ divides over series resistances as a potential does. With 10 Ω on each side, the contact sees 19.993 K and 2.068 K, and the noise generated by the contact itself rises by 0.15%. The current noise in the whole loop is also lowered by the series resistance and raised by the leads' own thermal noise, by amounts of similar size.
- *Vibrations.* For a contact vibration at 10 meV, the share of electrons sent out by the hot reservoir above the Fermi level that carry more than this energy is $\ln(1+e^{-10/1.7235})/\ln2\approx0.4\%$. Few electrons can therefore excite it and still end in the empty states above the cold Fermi level. Electrons that lose this energy and end in empty states of the hot reservoir are more numerous: with $\hbar\omega=10$ meV, $\int f_h(E)[1-f_h(E-\hbar\omega)]\,dE=\hbar\omega/(e^{\hbar\omega/kT_h}-1)$ is 2.5% of $\ln2\,kT_h$. Cold electrons that lose this energy and fill holes of the hot reservoir are as numerous as the first group, by electron–hole symmetry. All these shares grow quickly for softer modes: at 5 meV the two formulas give about 8% and 24%. None of them is itself a change of the noise.
- *Interactions with the circuit.* For an impedance $Z=50$ Ω shunted by $C=1$ fF, the weak-coupling estimate $F(2Ze^2/h)\ln\sqrt{1+(\hbar/ZCkT_c)^2}$, taken here without derivation as an order of magnitude, gives a reduction of $G$ by 0.7%. It treats both reservoirs as being at $T_c$ and so overstates the effect. With $T_h$ in place of $T_c$ it gives 0.3%, and the reduction for this contact lies between the two values, nearer the lower one.

For these inputs the two computed noise changes and the estimated change of $G$ are each below 1%, far smaller than the 11% excess. That margin belongs to the chosen transmissions. The relative excess is proportional to $F$: for a single channel it is 2.7% at $\tau=0.9$ and 0.27% at $\tau=0.99$, where it is comparable with the lead-heating change. The effect of vibrations on the noise is not computed. As far as the reservoirs are concerned, the zero-frequency result can be used at frequencies well below $kT_c/h\approx42$ GHz. If the transmission varies strongly within a few $kT_h$, as near a sharp resonance, $\tau_n(E)$ must stay inside the integrals, and the factor $2\ln2$ no longer follows. The remaining values are in the numerical output.

## Computed values

```
TESTS
Fock-space largest deviation: 3.3e-16
2 ln2: 1.38629
J/(k Th), Tc=0, quadrature: 1.38629
integral (fh-fc)^2/(k Th), Tc=0: 0.38629
J/(k Th) at Tc/Th=0.10: 1.39447
J/(k Th) at Tc/Th=0.25: 1.43604
J/(k Th) at Tc/Th=0.50: 1.57080
J/(k Th) at Tc/Th=1.00: 2.00000
small-difference coefficient, quadrature: 0.2150
(pi^2-6)/18: 0.2150
chains: sites each 300, kTh 0.1, kTc 0.01 (half-band=1)
chains: times 200 and 400 (hbar/half-band)
chains tau=0.3: mean rate 1.8e-17, variance rate 0.006236
chains tau=0.7: mean rate -8.9e-17, variance rate 0.013238
chains own term/(k Th): 1.0999, expected 1.1000
chains J/(k Th): 1.3944, expected 1.3945
EXAMPLE: gold atomic contact (rough values)
transmissions: 0.70, 0.20
Th: 20.0 K, Tc: 2.0 K
k Th: 1.7235 meV
G: 69.73 uS
Fano factor F: 0.4111
J at Tc: 2.4033 meV
J in cold limit: 2.3892 meV
equivalent bias in cold limit: 2.3892 mV
own-reservoir noise: 2.4946 e-26 A^2/Hz
inter-reservoir noise: 2.2077 e-26 A^2/Hz
total noise: 4.7024 e-26 A^2/Hz
thermal part 2Gk(Th+Tc): 4.2362 e-26 A^2/Hz
excess over thermal part: 0.4662 e-26 A^2/Hz
total noise, cold limit: 4.4626 e-26 A^2/Hz
shot noise at equivalent bias: 2.1948 e-26 A^2/Hz
that shot noise / cold-limit total: 0.4918
NEGLECTED EFFECTS (rough inputs)
relative slope of transmission: 5.0 per eV
open-circuit thermovoltage, size: 24.19 uV
noise change from slope: -0.009 %
lead resistance each side: 10 ohm
electronic heat flow: 337.3 pW
contact-side temperatures: 19.993 K, 2.068 K
noise change from lead heating: 0.150 %
vibration energy: 10 meV
share of hot electrons above it: 0.435 %
circuit: 50 ohm, 1 fF
Coulomb reduction of G, estimate: 0.69 %
frequency scale k Tc/h: 41.7 GHz
```
